# Pole-Corrected Trapezoidal Quadrature for the Fermi-Dirac Integral of Order One Half

## One pair of poles

Take the function \(g(t)=1/(t^2+b^2)\) with \(b>0\). Its integral over the real line is \(\pi/b\). Its trapezoidal sum with step \(h\) is \(T=h\sum_n g(nh)\), over all integers \(n\).

The function \(G(s)=h\sum_n g(s+nh)\) has period \(h\). Its Fourier coefficients are
\[
\frac1h\int_0^h G(s)e^{-2\pi i ms/h}ds=\int_{-\infty}^{\infty}g(t)e^{-2\pi i mt/h}dt=\frac{\pi}{b}e^{-2\pi b|m|/h}.
\]
The first equality joins the shifted cells into one line. The second closes the contour around one pole, at \(ib\) or \(-ib\), on the side where the exponential decays. Setting \(s=0\) and summing the geometric series gives
\[
T-\frac{\pi}{b}=\frac{2\pi}{b}\,\frac{q}{1-q},\qquad q=e^{-2\pi b/h}.
\]

The error is exponentially small in \(1/h\), and its rate \(2\pi b\) is set by the distance of the pole from the real axis. A pole close to the axis makes the rule poor. The error is nevertheless known in closed form, so it can be subtracted at any step. The Fermi function has infinitely many poles, and the same two facts govern it.

## What goes wrong with the direct sum

The integral wanted is
\[
F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt x}{1+e^{x-\eta}}\,dx .
\]
Here \(x\) is the electron energy above the band edge and \(\eta\) the Fermi level above that edge, both in units of \(kT\). The prefactor \(1/\Gamma(3/2)=2/\sqrt\pi\) makes \(F\to e^\eta\) for \(\eta\to-\infty\).

A trapezoidal rule in \(x\) suffers from the square root. In the first cell \(\int_0^h\sqrt x\,dx=\tfrac23h^{3/2}\), while the rule gives \(\tfrac12h^{3/2}\). Later cells contribute errors of order \(h^{3/2}n^{-3/2}\), whose sum converges, so the total error falls only as \(h^{3/2}\).

Put \(x=t^2\), \(dx=2t\,dt\). The integrand becomes \(2t^2/(1+e^{t^2-\eta})\) on the half line. It is even, so
\[
F=\frac{2}{\sqrt\pi}\,I,\qquad I=\int_{-\infty}^{\infty}f(t)\,dt,\qquad f(t)=\frac{t^2}{1+e^{t^2-\eta}} .
\]
The endpoint has disappeared. What remains are the poles, where \(e^{z^2-\eta}=-1\). Those in the first quadrant are
\[
z_k=\sqrt{\eta+(2k-1)\pi i}=x_k'+iy_k,\qquad k=1,2,\dots
\]
and the others are \(-z_k^*\), \(z_k^*\) and \(-z_k\). From \(2x_k'y_k=(2k-1)\pi\) and \(x_k'\approx\sqrt\eta\) for large \(\eta\) at fixed \(k\),
\[
y_k\approx\frac{(2k-1)\pi}{2\sqrt\eta}.
\]
By analogy with the opening case the plain rule should have the rate \(2\pi y_1\approx\pi^2/\sqrt\eta\). It still converges exponentially at each fixed \(\eta\), but the rate collapses in the degenerate regime. Physically, the Fermi edge has width of order one in \(x\), hence of order \(1/\sqrt\eta\) in \(t\), and the plain rule must resolve it.

## The error in terms of poles

The function \(\kappa(z)=1/(1-e^{-2\pi iz/h})\) has a pole at each node \(nh\). The derivative of its denominator there is \(2\pi i/h\), so the residue is \(h/(2\pi i)\). Integrate \(f\kappa\) counterclockwise around the strip \(|\mathrm{Im}\,z|<a'\), with \(a'<y_1\). The distant vertical sides, placed midway between nodes, contribute nothing in the limit because \(f\) decays as a Gaussian. With both lines traversed from left to right,
\[
T=h\sum_nf(nh)=\int_{\mathrm{Im}z=-a'}f\kappa\,dz-\int_{\mathrm{Im}z=a'}f\kappa\,dz .
\]

On the lower line write \(\kappa=1+1/(e^{2\pi iz/h}-1)\). The term 1 gives \(I\), since no pole of \(f\) lies between this line and the real axis. On the upper line \(-\kappa=1/(e^{-2\pi iz/h}-1)\). The substitution \(z\to-z\), with \(f\) even, turns the remaining lower integral into the upper one. Therefore
\[
T-I=2\int_{\mathrm{Im}z=a'}f(z)\frac{q(z)}{1-q(z)}\,dz,\qquad q(z)=e^{2\pi iz/h}.
\]

Now raise the line to a height \(a_K\) above the first \(K\) pole pairs. The lower line minus the upper one equals \(2\pi i\) times the enclosed residues. At a pole the denominator of \(f\) has derivative \(2ze^{z^2-\eta}=-2z\), so the residue of \(f\) is \(z^2/(-2z)=-z/2\). Each pole thus contributes
\[
2\cdot2\pi i\left(-\frac z2\right)\frac{q}{1-q}=-2\pi i\,g,\qquad g=\frac{zq}{1-q}.
\]
At the partner \(-z_k^*\), \(q\) becomes \(q_k^*\) and \(g\) becomes \(-g_k^*\). The pair gives \(-2\pi i(g_k-g_k^*)=4\pi\,\mathrm{Im}\,g_k\), and so
\[
I=T-4\pi\sum_{k=1}^{K}\mathrm{Im}\frac{z_kq_k}{1-q_k}-R_K,
\qquad
R_K=2\int_{\mathrm{Im}z=a_K}\frac{fq}{1-q}\,dz .
\]

For small \(h\) the remainder is led by the next pole, so the rate after \(K\) corrections is \(2\pi y_{K+1}\). This was tested with pairs of steps chosen so that the next pole has the same phase at both. At \(\eta=40\) the measured rates for \(K=0\) and \(K=2\) are 1.5585 and 7.6615, against predictions of 1.5593 and 7.6615. At \(\eta=200\) they are 0.6978 and 3.4876, against 0.6979 and 3.4867. Two corrections raise the rate about fivefold, as \(2K+1\) suggests, but a fixed \(K\) does not stop its decline with \(\eta\).

## A bound that chooses the number of poles

The line must avoid the poles. Choose
\[
x_K+ia_K=\sqrt{\eta+2\pi iK},\qquad x_K^2-a_K^2=\eta,\quad x_Ka_K=\pi K .
\]
Since \(\mathrm{Im}\sqrt{\eta+ip}\) increases with \(p>0\), the height \(a_K\) lies between \(y_K\) and \(y_{K+1}\). On \(z=x+ia_K\) let \(w=z^2-\eta=u+2ia_Kx\), with \(u=x^2-x_K^2\). By symmetry \(x\ge0\) suffices. The phase of \(e^w\) differs from \(2\pi K\) by \(\delta=2a_K(x-x_K)\). Define
\[
c=1-\exp\left(-\frac{\pi x_K}{4a_K}\right).
\]

- If \(|\delta|\le\pi/2\), then \(\cos\delta\ge0\) and \(|1+e^w|^2\ge1+e^{2u}\).
- If \(\delta<-\pi/2\), then \(x_K-x>\pi/(4a_K)\) and \(u=-(x_K-x)(x_K+x)<-\pi x_K/(4a_K)\). Hence \(|1+e^w|\ge1-e^u\ge c\).
- If \(\delta>\pi/2\), then \(u>\pi x_K/(2a_K)\). Hence \(|1+e^w|\ge e^u(1-e^{-u})\ge ce^u\).

In all three cases \(|1+e^w|\ge c\max(1,e^u)\). Also \(|q/(1-q)|\le1/(e^{2\pi a_K/h}-1)\) and \(|z|^2=x^2+a_K^2\). What remains is to integrate \(x^2+a_K^2\) up to \(x_K\), and the same factor times \(e^{-u}\) beyond it. The first part is \(x_K^3/3+a_K^2x_K\). In the second, \(dx=du/(2x)\), \(x\le x_K+u/(2x_K)\) and \(1/x\le1/x_K\), so it is at most
\[
\frac12\int_0^\infty\left(x_K+\frac{u}{2x_K}+\frac{a_K^2}{x_K}\right)e^{-u}du
=\frac12\left(x_K+\frac1{2x_K}+\frac{a_K^2}{x_K}\right).
\]
Calling the sum of both parts \(M\), and counting both signs of \(x\),
\[
|R_K|\le\frac{4M}{c\,(e^{2\pi a_K/h}-1)} .
\]

As \(K\to\infty\) at fixed \(\eta\) and \(h\), both \(x_K\) and \(a_K\) approach \(\sqrt{\pi K}\). Then \(M\) grows as \(K^{3/2}\), \(c\) tends to \(1-e^{-\pi/4}\), and the exponential wins. The remainder vanishes, so the node sum minus all pole terms equals \(I\) for any \(h>0\).

At \(\eta=5\) and the very coarse step \(h=2\), the uncorrected sum misses \(I\) by 3.86. With 150 pole terms, in 30-digit arithmetic, the difference from direct quadrature is \(2.6\times10^{-27}\). The bound was also tested for \(\eta=-5,0,5,40\), \(K=1,2,5\) and \(h=0.5,1,1.5\). It held, with an allowance of \(10^{-20}\) for the reference quadrature, and wherever it exceeded \(10^{-17}\) the actual error was at most 0.080 of it.

## The algorithm and its limits

Demand \(2\pi a_K/h\ge L\), with \(L=40\) for \(\eta\ge0\). The required height is \(a=hL/(2\pi)\). Because \(a_K\sqrt{a_K^2+\eta}=\pi K\), the condition \(a_K\ge a\) means
\[
K\ge\frac{a\sqrt{a^2+\eta}}{\pi}.
\]
For large \(\eta\), \(M\to\eta^{3/2}/3\) and \(c\to1\), while \(I\to\int_{-\sqrt\eta}^{\sqrt\eta}t^2dt=\tfrac23\eta^{3/2}\). To leading order the remainder is then at most about \(2e^{-L}\) relative to \(I\), without a growing prefactor.

For \(\eta<0\) the integral itself is of order \(e^\eta\), so the same relative accuracy needs \(L=40-\eta\). The rule becomes
\[
K=\max\left(1,\left\lceil\frac{a}{\pi}\sqrt{\max(a^2+\eta,0)}\right\rceil\right).
\]

The node sum is cut at \(X=Nh\ge1\). Beyond it \(f\le t^2e^{\eta-t^2}\), a decreasing function, so the omitted nodes on both sides contribute at most
\[
2e^\eta\int_X^\infty t^2e^{-t^2}dt
=e^\eta\left(Xe^{-X^2}+\int_X^\infty e^{-t^2}dt\right)
\le\left(X+\frac1{2X}\right)e^{\eta-X^2}.
\]
The equality is an integration by parts, and the last step inserts \(t/X\ge1\). The choice \(N=\lceil\sqrt{\max(\eta,0)+40}/h\rceil\) makes the exponential at most \(e^{-40}\) relative to the scale of the integral.

For large \(\eta\), \(N\approx\sqrt\eta/h\) and \(K\approx hL\sqrt\eta/(2\pi^2)\). Setting the derivative of their sum to zero gives \(h=\pi\sqrt{2/L}\approx0.70\) and \(N+K\approx2.85\sqrt\eta\). At \(h=0.5\) the sum is \(3.01\sqrt\eta\), hardly more, with fewer of the complex-valued pole terms. I use \(h=0.5\).

Far into the nondegenerate regime the single corrections become larger than the answer. The poles then lie near height \(\sqrt{|\eta|}\), and one term scales as \(e^{-2\pi\sqrt{|\eta|}/h}\), which exceeds \(e^{-|\eta|}\) once \(|\eta|>(2\pi/h)^2\approx158\). The terms must then cancel among themselves: a partial set of them would swamp the answer, and even with enough of them rounding errors are magnified, to a relative error of about \(10^{-2}\) at \(\eta=-200\). The node sum with no pole term at all is accurate to about \(10^{-15}\) there, so the corrections do only harm. Well before that, below \(\eta=-10\), another route is simpler. Expanding the Fermi function in powers of \(e^{\eta-x}\) and using \(\int_0^\infty\sqrt x\,e^{-mx}dx=\sqrt\pi/(2m^{3/2})\) gives
\[
F=\sum_{m=1}^{\infty}(-1)^{m+1}\frac{e^{m\eta}}{m^{3/2}}\qquad(\eta<0).
\]
Four terms suffice, since the first omitted one is at most \(e^{-40}/5^{3/2}\) relative to the leading one.

The complete routine was compared with direct quadrature in \(x\) at \(\eta=-12,-10,-5,0,3.7,16,40,100\) and 1000. The largest relative error at these points was \(1.8\times10^{-16}\), the level of double-precision rounding. Other values of \(\eta\) fare somewhat worse, above all when a node falls on the Fermi edge, \(\sqrt\eta=nh\): the error is about \(3\times10^{-15}\) at \(\eta=870.25\), \(2\times10^{-14}\) at \(10^6\) and \(2\times10^{-13}\) at \(10^8\).

## One evaluation, term by term

For \(\eta=40\), \(a=0.5\times40/(2\pi)=3.18\). Then \(a\sqrt{a^2+40}/\pi=7.17\), so \(K=8\), and \(\sqrt{80}/0.5=17.9\), so \(N=18\). Multiplied by \(2/\sqrt\pi\), the node sum is 187.181507 and the first three pole terms are \(-3.263562\), \(-0.008311\) and \(-0.000011\). They are subtracted:
\[
F\approx187.181507+3.263562+0.008311+0.000011=190.453391 .
\]
With all eight terms \(F=190.453390375689\), which agrees with direct quadrature in every printed digit. The sign of the first, dominant term depends on where the Fermi edge \(t\approx\sqrt\eta\) falls between two nodes.

The uncorrected sum is 1.7% low. Since \(F\propto\eta^{3/2}\) at leading degenerate order, \(\delta\eta\approx\tfrac23\eta\,\delta F/F\approx0.46\). A Fermi level inferred from the plain sum would be wrong by roughly half of \(kT\). This is a linear estimate, which ignores that the quadrature error itself changes with \(\eta\).

The next comparison gives the plain rule the easier target of \(10^{-12}\) relative error, with steps \(0.5/m\) for integer \(m\). The corrected rule keeps \(h=0.5\) and \(L=40\). Both rules use the cutoff given above, which is stricter than the plain rule's target requires and so raises its count somewhat, mostly at small \(\eta\).

| \(\eta\) | corrected: nodes + poles | plain: nodes |
|---|---|---|
| 4 | 14 + 4 | 54 |
| 40 | 18 + 8 | 161 |
| 1000 | 65 + 33 | 2387 |

For \(40\ll\eta\ll10^{12}\) the plain count is proportional to \(\eta\), up to a logarithm: the range grows as \(\sqrt\eta\) and the step must shrink as \(1/\sqrt\eta\). From 40 to 1000 it rises by a factor of 15 rather than 25. One reason is the constant 40 in the cutoff, which still matters at \(\eta=40\). Another is that the relative error has the prefactor \(4\pi\sqrt\eta/(\tfrac23\eta^{3/2})=6\pi/\eta\), which relaxes the demand on the exponential.

## Band bending between two neutral regions

A special case of band bending needs \(F\) alone. An n⁺ source region meets an n-type drift region in equilibrium, and far from the junction both are neutral. With a constant Fermi level \(E_F\) and \(E_F-E_C=kT\eta\), the conduction-band edge is higher on the drift side by
\[
\Delta E_C=kT(\eta_+-\eta_-),\qquad N_CF(\eta_\pm)=N_\pm ,
\]
whatever the doping profile in between. Here \(N_\pm\) are the donor densities, taken as fully ionized.

For \(\nu\) parabolic valleys with masses \(m_1,m_2,m_3\), substitute \(k_i=\sqrt{2m_ikT}\,s_i/\hbar\) in the density. With \(m_d=(m_1m_2m_3)^{1/3}\),
\[
n=\frac{2\nu(2m_dkT)^{3/2}}{(2\pi)^3\hbar^3}\,4\pi\int_0^\infty\frac{s^2ds}{1+e^{s^2-\eta}} .
\]
The integral is \(I/2=\sqrt\pi F/4\), so \(n=N_CF\) with \(N_C=2\nu(m_dkT/2\pi\hbar^2)^{3/2}\). Anisotropy enters only through \(m_d\) in this parabolic model.

Rough values for 4H-SiC are \(\nu=3\), masses of 0.3, 0.3 and 0.6 electron masses, and relative permittivity 10. Take \(N_+=10^{20}\) and \(N_-=10^{16}\) cm⁻³. At 300 K, \(kT=25.852\) meV and \(N_C=1.75\times10^{19}\) cm⁻³. Solving \(F(\eta)=N_\pm/N_C\) gives \(\eta_+=3.626\) and \(\eta_-=-7.467\), hence
\[
\Delta E_C=25.852\times(3.626+7.467)\ \text{meV}\approx287\ \text{meV}.
\]
Boltzmann statistics would give \(kT\ln(N_+/N_-)=238\) meV. At 77 K, \(kT=6.635\) meV, \(\eta_+=15.004\) and \(\eta_-=-5.426\). The step is 136 meV, against a Boltzmann value of 61 meV. The n⁺ part \(kT\eta_+\) barely changes, from 94 to 100 meV, because it approaches the Fermi energy. The fall of the step comes from the drift side.

## What the SiC numbers leave out

The doping levels are plausible for a power transistor's source and drift regions, and 300 K is room temperature; 77 K is a cryogenic case. In a MOSFET a p-type body separates these two regions. The equilibrium step between their neutral parts is the same, but it is not the barrier in the body that controls the current. Implanted donors in real devices may be incompletely activated. If half of the n⁺ donors are active, the step falls by 41 meV at 300 K and 37 meV at 77 K, the largest change in \(\Delta E_C\) among the effects considered here apart from exchange.

On the drift side, isolated donors 0.06 eV deep with twofold spin degeneracy obey \(n[1+(2n/N_C)e^{E_d/kT}]=N_-\). The ionized fraction is 0.99 at 300 K but 0.11 at 77 K, which raises the step by 0.3 and 15 meV. Donors in 4H-SiC also occupy a second, deeper kind of lattice site; the single level leaves it out and so underestimates the freeze-out. In the n⁺ region the donor spacing is 2.15 nm and the effective Bohr radius about 1.4 nm. The donor orbitals overlap strongly, so the isolated-donor formula is not applied there.

A second band 0.12 eV higher, with the same density of states, lowers the n⁺ part \(kT\eta_+\) by 3.6 meV at 300 K and 0.1 meV at 77 K. Nonparabolicity, \(E(1+\alpha E)=\hbar^2k^2/2m\) in each direction with \(\alpha=0.3\) eV⁻¹, lowers it by 3.8 and 2.9 meV. These two changes, like the matching lines of the output, count the n⁺ side only. On the drift side the density at fixed \(\eta\) grows by the factor \(1+e^{-0.12\,\text{eV}/kT}\) for the second band. For nonparabolicity the factor is about \(1+15\alpha kT/4\), because the density of states gains a factor \(1+5\alpha E/2\) and the mean of \(E\) is \(3kT/2\). This lowers \(kT\eta_-\) by about 0.2 and 0.7 meV at 300 K, and by less than 0.1 meV at 77 K, so the step itself falls by that much less.

Exchange acts differently. For an isotropic valley at zero temperature, an electron at the Fermi surface is shifted by
\[
\Sigma=-\frac{e^2}{\epsilon}\int_{k'<k_F}\frac{d^3k'}{(2\pi)^3}\frac1{|\mathbf k-\mathbf k'|^2}
=-\frac{e^2}{\epsilon}\frac{2\pi k_F}{(2\pi)^3}=-\frac{e^2k_F}{4\pi^2\epsilon}.
\]
In polar coordinates about \(\mathbf k\), the radial integral is the chord \(2k_F\cos\theta\), and the angular integral gives \(2\pi k_F\). With \(k_F=(3\pi^2N_+/\nu)^{1/3}=0.996\) nm⁻¹, \(\Sigma=-46\) meV in this isotropic estimate; in the anisotropic valleys of 4H-SiC the shift varies by several meV over the Fermi surface. The electrostatic part of the step is smaller by 46 meV, about 241 meV at 300 K. If the band shifted rigidly by \(\Sigma\), the density would still fix \(E_F-E_C\), and \(\Delta E_C\) would be unchanged. The unscreened shift is not rigid, however. At the band bottom the radial integral is \(k_F\) in every direction, the angular integral gives \(4\pi k_F\), and the shift is twice as large, \(-91\) meV. Taken at face value this raises \(E_F-E_C\), and with it \(\Delta E_C\), by 46 meV. How much of this survives screening is not computed here. At that temperature, with \(\eta_+\) only 3.6, the zero-temperature estimate gives a scale rather than a value. Correlation, including screening, and donor disorder are left out.

Breakdown and tunnelling currents do not enter an equilibrium step between neutral ends; they would matter under bias. The quadrature error is negligible here, while the physical model is uncertain by tens of meV. The numerical output below gives the remaining digits.

## Numbers as computed

```
Largest relative error of routine: 1.8e-16
eta=5, h=2: error of I, no poles 3.860e+00
eta=5, h=2: error of I, 150 poles 2.6e-27
Largest error/bound ratio: 0.080
eta=40, K=0: rate 1.5585, 2pi*Im z 1.5593
eta=40, K=2: rate 7.6615, 2pi*Im z 7.6615
eta=200, K=0: rate 0.6978, 2pi*Im z 0.6979
eta=200, K=2: rate 3.4876, 2pi*Im z 3.4867
eta=40, h=0.5: node sum as F = 187.181507154709
  pole term 1 as F = -3.263562e+00
  pole term 2 as F = -8.310610e-03
  pole term 3 as F = -1.082904e-05
  corrected F = 190.453390375689
  direct quadrature F = 190.453390375689
eta=4: 14 nodes + 4 poles; plain 54 nodes
eta=40: 18 nodes + 8 poles; plain 161 nodes
eta=1000: 65 nodes + 33 poles; plain 2387 nodes
SiC masses/m_e: [0.3 0.3 0.6], valleys 3
DOS mass per valley: 0.3780 m_e
Relative permittivity: 10.0
Donors n+, n: 1.0e+20, 1.0e+16 cm^-3
Donor energy 0.06 eV, 2nd band 0.12 eV
Nonparabolicity: 0.30 /eV
T = 300 K: kT = 25.8520 meV, N_C = 1.7494e+19 cm^-3
  eta n+ = 3.626131, eta n = -7.466828
  band step, Fermi-Dirac: 286.78 meV
  band step, Boltzmann: 238.11 meV
  change, half activation of n+: -41.43 meV
  drift-region ionized fraction: 0.9886
  change, drift freeze-out: 0.30 meV
  change, second band: -3.60 meV
  change, nonparabolicity: -3.78 meV
T = 77 K: kT = 6.6353 meV, N_C = 2.2748e+18 cm^-3
  eta n+ = 15.003959, eta n = -5.425511
  band step, Fermi-Dirac: 135.56 meV
  band step, Boltzmann: 61.11 meV
  change, half activation of n+: -37.20 meV
  drift-region ionized fraction: 0.1095
  change, drift freeze-out: 14.69 meV
  change, second band: -0.07 meV
  change, nonparabolicity: -2.89 meV
Fermi wave number, n+: 0.9956 nm^-1
Exchange change of electrostatic step: -45.6 meV
Effective Bohr radius: 1.40 nm
Donor spacing n+, n: 2.15, 46.4 nm
```
